# Area and perimeter scaling in classical gate-all-around nanowires: test program

```python
"""Undoped gate-all-around silicon wire, classical electrons, long channel.
Result under test: at fixed gate voltage the subthreshold current is
proportional to the cross-sectional area, while the strong-inversion charge
tends to (perimeter) x (planar charge density) for a thin insulator.
Symbols: R radius, t insulator thickness, v = kT/q, u = potential/v,
y = Q/Q0 with Q charge per length and Q0 = 8 pi eps_s v,
delta = q n_i/(eps_s v). Lengths in nm, potentials in V, charge in C.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import jn_zeros

# ---------- inputs (material values are rough typical ones) ----------
T = 300.0
q = sc.e
v = sc.k * T / q
kappa_s, kappa_i = 11.7, 3.9
eps_s = kappa_s * sc.epsilon_0 * 1e-9      # C/(V nm)
eps_i = kappa_i * sc.epsilon_0 * 1e-9
n_i = 1e10 * 1e-21                         # nm^-3
N_c = 2.8e19 * 1e-21                       # nm^-3
mobility_cm = 300.0
mobility = mobility_cm * 1e14              # nm^2/(V s)
L = 1000.0
t_ox = 2.0
R1, R2 = 10.0, 20.0
V_sub, V_on, V_D = 0.25, 1.2, 0.05
delta = q * n_i / (eps_s * v)
Q0 = 8 * np.pi * eps_s * v


# ---------- derived formulas ----------
def eta(R, t):
    return 4 * kappa_s / kappa_i * np.log(1 + t / R)


def reduced_charge(U, R, t=t_ox):
    """Solve the gate law for y; U is gate minus quasi-Fermi potential."""
    def mismatch(x):
        y = np.exp(x)
        return (np.log(8 / (delta * R**2)) + x + np.log1p(y)
                + eta(R, t) * y - U / v)
    return np.exp(brentq(mismatch, -80, 15, xtol=1e-13))


def exponent(U, R, t):
    y = reduced_charge(U, R, t)
    top = 2 + 4 * kappa_s / kappa_i * y * t / (R + t)
    return top / (1 + y / (1 + y) + eta(R, t) * y)


def current(U, R):
    def primitive(y):
        return 2 * y - np.log1p(y) + eta(R, t_ox) * y**2 / 2
    ys, yd = reduced_charge(U, R), reduced_charge(U - V_D, R)
    return mobility * v * Q0 / L * (primitive(ys) - primitive(yd))


def area_current(U, R):
    return (mobility * v / L * q * n_i * np.pi * R**2
            * np.exp(U / v) * (1 - np.exp(-V_D / v)))


def inner_fraction(y, s):
    b = y / (1 + y)
    return s**2 * (1 - b) / (1 - b * s**2)


def planar_charge(U, t=t_ox):
    def mismatch(x):
        s = np.exp(x)
        return (np.log(s**2 / (2 * eps_s * v * q * n_i))
                + s * t / (eps_i * v) - U / v)
    return np.exp(brentq(mismatch, -80, 0, xtol=1e-13))


# ---------- finite-volume Poisson solver, independent of the above ----------
def network(i, j, g, size):
    w = coo_matrix((np.r_[g, g], (np.r_[i, j], np.r_[j, i])),
                   shape=(size, size)).tocsr()
    return (diags(np.asarray(w.sum(axis=1)).ravel()) - w).tocsr()


def boltzmann(u):
    return np.exp(u), np.exp(u)


def solve_poisson(lap, volume, gate, U, density=boltzmann):
    """Damping-free Newton iteration; returns u and the charge per length."""
    free = np.flatnonzero(~gate)
    fixed = np.flatnonzero(gate)
    K = lap[free][:, free]
    load = -np.asarray(lap[free][:, fixed].sum(axis=1)).ravel() * U / v
    vol = volume[free] * delta
    u = np.full(free.size, min(U / v, 24.0))
    for _ in range(100):
        n, dn = density(u)
        step = spsolve((K + diags(vol * dn)).tocsc(), load - K @ u - vol * n)
        u = u + step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    full = np.full(gate.size, U / v)
    full[free] = u
    return full, eps_s * v * np.sum(vol * density(u)[0])


def radial_mesh(R, t, h=0.05):
    n = int(round((R + t) / h))
    r = h * np.arange(n + 1)
    mid = (r[1:] + r[:-1]) / 2
    silicon = mid < R
    eps = np.where(silicon, 1.0, kappa_i / kappa_s)
    lap = network(np.arange(n), np.arange(1, n + 1),
                  2 * np.pi * mid * eps / h, n + 1)
    inner = np.pi * (mid**2 - r[:-1]**2)
    outer = np.pi * (r[1:]**2 - mid**2)
    volume, weight = np.zeros(n + 1), np.zeros(n + 1)
    volume[:-1] += inner * silicon
    volume[1:] += outer * silicon
    weight[:-1] += inner * eps
    weight[1:] += outer * eps
    return r, lap, volume, np.arange(n + 1) == n, weight


def rectangle_charge(width, height, U, h=0.1):
    """Charge per length of a rectangular body, from one quarter of it."""
    nx = int(round((width / 2 + t_ox) / h))
    ny = int(round((height / 2 + t_ox) / h))
    x, y = h * (np.arange(nx) + 0.5), h * (np.arange(ny) + 0.5)
    silicon = (x[:, None] < width / 2) & (y[None, :] < height / 2)
    eps = np.where(silicon, 1.0, kappa_i / kappa_s)
    gx, gy = np.zeros((nx, ny + 1)), np.zeros((nx + 1, ny))
    gx[:, :-1] += eps / 2
    gx[:, 1:] += eps / 2
    gy[:-1] += eps / 2
    gy[1:] += eps / 2
    volume = np.zeros((nx + 1, ny + 1))
    for a in (slice(None, -1), slice(1, None)):
        for b in (slice(None, -1), slice(1, None)):
            volume[a, b] += silicon * h**2 / 4
    label = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    i = np.r_[label[:-1].ravel(), label[:, :-1].ravel()]
    j = np.r_[label[1:].ravel(), label[:, 1:].ravel()]
    lap = network(i, j, np.r_[gx.ravel(), gy.ravel()], label.size)
    gate = np.zeros((nx + 1, ny + 1), bool)
    gate[-1], gate[:, -1] = True, True
    return 4 * solve_poisson(lap, volume.ravel(), gate.ravel(), U)[1]


# ---------- gate law and charge profile against the radial solver ----------
shell = 2.0
worst_charge_error = 0.0
for R in (R1, R2):
    r, lap, volume, gate, _ = radial_mesh(R, t_ox)
    for U in (V_sub, 0.55, V_on):
        u, Q_num = solve_poisson(lap, volume, gate, U)
        y = reduced_charge(U, R)
        error = abs(Q_num / (Q0 * y) - 1)
        worst_charge_error = max(worst_charge_error, error)
        assert error < 2e-3
        body = r < R + 1e-6
        core = r < R - shell + 1e-6
        part = (simpson(r[core] * np.exp(u[core]), x=r[core])
                / simpson(r[body] * np.exp(u[body]), x=r[body]))
        assert abs(part - inner_fraction(y, 1 - shell / R)) < 3e-3
        bend = u[body][-1] - u[0]
        assert abs(bend - 2 * np.log1p(y)) < 0.02

# ---------- current: quadrature over the quasi-Fermi potential ----------
for R in (R1, R2):
    for U in (V_sub, V_on):
        direct = mobility / L * quad(
            lambda V: Q0 * reduced_charge(U - V, R), 0, V_D,
            epsabs=0, epsrel=1e-10)[0]
        assert abs(direct / current(U, R) - 1) < 1e-7
        if U == V_sub:   # finite charge leaves a deviation of order y
            assert abs(direct / area_current(U, R) - 1) < 5e-3

# ---------- local exponent, insulator dependence, planar limit ----------
V_thick, t_thick = 20.0, 100.0
for U, t in ((V_sub, t_ox), (V_on, t_ox), (V_thick, t_thick)):
    e = 1e-3
    slope = np.log(reduced_charge(U, R1 * np.exp(e), t)
                   / reduced_charge(U, R1 * np.exp(-e), t)) / (2 * e)
    assert abs(slope - exponent(U, R1, t)) < 1e-5
assert abs(exponent(V_sub, R1, t_ox) - 2) < 0.01
assert 0.85 < exponent(V_on, R1, t_ox) < 1.05
assert exponent(V_thick, R1, t_thick) < 0.5
double_sub = reduced_charge(V_sub, R1, 2 * t_ox) / reduced_charge(V_sub, R1)
double_on = reduced_charge(V_on, R1, 2 * t_ox) / reduced_charge(V_on, R1)
assert abs(double_sub - 1) < 5e-3 and double_on < 0.7
sigma = planar_charge(V_on)
R_big = 500.0
big = Q0 * reduced_charge(V_on, R_big) / (2 * np.pi * R_big * sigma)
assert abs(big - 1) < 5e-3

# ---------- other shapes: equal area, different perimeter ----------
square_sub = rectangle_charge(20, 20, V_sub)
sheet_sub = rectangle_charge(40, 10, V_sub)
square_on = rectangle_charge(20, 20, V_on)
sheet_on = rectangle_charge(40, 10, V_on)
uniform = q * n_i * 400 * np.exp(V_sub / v)
assert abs(square_sub / uniform - 1) < 5e-3
assert abs(sheet_sub / uniform - 1) < 5e-3
per_edge = (sheet_on - square_on) / (100 - 80)
assert abs(per_edge / sigma - 1) < 0.02
assert abs(rectangle_charge(40, 10, V_on, h=0.2) / sheet_on - 1) < 0.01

# ---------- neglected effects ----------
kin = sc.hbar**2 / (2 * sc.m_e) / q * 1e18      # eV nm^2
m_t, m_l = 0.19, 0.92
zeros = [jn_zeros(m, 25) for m in range(76)]


def confinement_ratio(R, mass):
    """Quantum over classical electron number in a hard-wall disk:
    explicit level sum, and its series in perimeter and curvature terms."""
    a = kin / (mass * v * R**2)
    total = sum((1 if m == 0 else 2) * np.sum(np.exp(-a * z**2))
                for m, z in enumerate(zeros))
    perimeter_series = 1 - np.sqrt(np.pi * a) + 2 * a / 3
    return 4 * a * total, perimeter_series


def valley_average(R):
    return (confinement_ratio(R, m_t)[0]
            + 2 * confinement_ratio(R, np.sqrt(m_t * m_l))[0]) / 3


exact_sum, series = confinement_ratio(R2, m_t)
assert abs(exact_sum - series) < 1e-3
quantum1, quantum2 = valley_average(R1), valley_average(R2)

eta_grid = np.arange(-30, 40.01, 0.05)
z = np.arange(0, 9.5, 0.01)
arg = np.clip(z[None, :]**2 - eta_grid[:, None], -700, 700)
fermi = 4 / np.sqrt(np.pi) * np.sum(z**2 / (1 + np.exp(arg)), axis=1) * 0.01
assert abs(fermi[0] / np.exp(eta_grid[0]) - 1) < 1e-6
log_fermi = CubicSpline(eta_grid, np.log(fermi))
u_c = np.log(N_c / n_i)


def fermi_dirac(u):
    n = np.exp(u_c + log_fermi(u - u_c))
    return n, n * log_fermi(u - u_c, 1)


fd_ratio = []
for R in (R1, R2):
    _, lap, volume, gate, weight = radial_mesh(R, t_ox)
    fd_ratio.append(solve_poisson(lap, volume, gate, V_on, fermi_dirac)[1]
                    / solve_poisson(lap, volume, gate, V_on)[1])

# one-subband estimate at a flat surface, field taken as half its surface value
field = sigma / (2 * eps_s)
E0 = 2.33811 * (kin / m_l)**(1 / 3) * field**(2 / 3)
dos = 2 * m_t / (2 * np.pi * kin)               # two valleys, spin included
filling = v * np.log(np.expm1(sigma / q / (dos * v)))
psi_classical = V_on - sigma * t_ox / eps_i
psi_quantum = v * u_c + E0 + filling
quantum_loss = (psi_quantum - psi_classical) / (V_on - psi_classical)

# source and drain ends: slowest decaying mode of the charge-free potential
end_gain, decay = [], []
for R in (R1, R2):
    _, lap, _, gate, weight = radial_mesh(R, t_ox, h=0.1)
    K = lap[:-1][:, :-1].toarray()
    k2 = eigh(K, np.diag(weight[:-1]), subset_by_index=[0, 0],
              eigvals_only=True)[0]
    lam = 1 / np.sqrt(k2)
    x = np.linspace(0, L, 20001)
    excess = 0.56 - V_sub
    bump = (excess * np.exp(-x / lam)
            + (excess + V_D) * np.exp(-(L - x) / lam))
    decay.append(lam)
    end_gain.append(L / simpson(np.exp(-bump / v), x=x))

N_back = 1e15 * 1e-21
C2 = 2 * np.pi * eps_i / np.log(1 + t_ox / R2)
doping_shift = q * N_back * (R2**2 / (4 * eps_s) + np.pi * R2**2 / C2)

y1s, y2s = reduced_charge(V_sub, R1), reduced_charge(V_sub, R2)
y1, y2 = reduced_charge(V_on, R1), reduced_charge(V_on, R2)
Q1, Q2 = Q0 * y1, Q0 * y2
ox_field = Q1 / (2 * np.pi * R1 * eps_i)
barrier, m_ox = 3.1, 0.4
action = 2 * quad(lambda x: np.sqrt(m_ox * (barrier - ox_field * x) / kin),
                  0, t_ox)[0]
gate_current = Q1 * L * E0 * q / sc.h * np.exp(-action)

# ---------- printed results ----------
per_um = 1000 / q
print(f"T = {T:.0f} K, kT/q = {v*1e3:.2f} mV, n_i = {n_i*1e21:.1e} cm^-3")
print(f"kappa Si, SiO2 = {kappa_s}, {kappa_i}; mobility = {mobility_cm:.0f} cm2/Vs")
print(f"R = {R1:.0f}, {R2:.0f} nm; t = {t_ox:.0f} nm; L = {L:.0f} nm")
print(f"gate sub, on = {V_sub}, {V_on} V; drain = {V_D} V")
print(f"areas = {np.pi*R1**2:.1f}, {np.pi*R2**2:.1f} nm^2")
print(f"perimeters = {2*np.pi*R1:.2f}, {2*np.pi*R2:.2f} nm")
print(f"Q0/q = {Q0*per_um:.1f} electrons/um")
print(f"eta = {eta(R1,t_ox):.3f}, {eta(R2,t_ox):.3f}")
print(f"ln(8/(delta R^2)) = {np.log(8/delta/R1**2):.3f}, {np.log(8/delta/R2**2):.3f}")
print(f"largest gate-law charge error vs solver = {worst_charge_error:.1e}")
print(f"sub: density n_i exp(U/v) = {n_i*1e21*np.exp(V_sub/v):.3e} cm^-3")
print(f"sub: y = {y1s:.3e}, {y2s:.3e}")
print(f"sub: Q/q = {Q0*y1s*per_um:.4f}, {Q0*y2s*per_um:.4f} electrons/um")
print(f"sub: current = {current(V_sub,R1)*1e12:.3f}, {current(V_sub,R2)*1e12:.3f} pA")
print(f"sub: area-law current = {area_current(V_sub,R1)*1e12:.3f}, {area_current(V_sub,R2)*1e12:.3f} pA")
print(f"sub: current ratio = {current(V_sub,R2)/current(V_sub,R1):.4f}")
print(f"on: y = {y1:.3f}, {y2:.3f}")
print(f"on: Q/q = {Q1*per_um:.0f}, {Q2*per_um:.0f} electrons/um")
print(f"on: charge ratio = {Q2/Q1:.4f}")
print(f"on: Q/(qP) = {Q1/q/(2*np.pi*R1)*1e14:.3e}, {Q2/q/(2*np.pi*R2)*1e14:.3e} cm^-2")
print(f"on: planar sigma/q = {sigma/q*1e14:.3e} cm^-2")
print(f"on: Q/(P sigma) at R = {R_big:.0f} nm = {big:.4f}")
print(f"on: planar surface potential = {psi_classical:.3f} V")
print(f"on: planar half-charge depth 2 eps_s v/sigma = {2*eps_s*v/sigma:.3f} nm")
print(f"on: drain current = {current(V_on,R1)*1e6:.3f}, {current(V_on,R2)*1e6:.3f} uA")
print(f"centre-surface drop, R1: sub {2*v*np.log1p(y1s)*1e3:.4f}, on {2*v*np.log1p(y1)*1e3:.1f} mV")
print(f"charge in outer {shell:.0f} nm, R1: sub {1-inner_fraction(y1s,1-shell/R1):.3f}, on {1-inner_fraction(y1,1-shell/R1):.3f}")
print(f"exponent at R1: sub {exponent(V_sub,R1,t_ox):.4f}, on {exponent(V_on,R1,t_ox):.4f}")
print(f"exponent at R1, t = {t_thick:.0f} nm, gate {V_thick:.0f} V = {exponent(V_thick,R1,t_thick):.3f}")
print(f"charge factor when t doubles, R1: sub {double_sub:.4f}, on {double_on:.4f}")
print("square 20x20 nm, sheet 40x10 nm: area 400 nm^2, perimeters 80, 100 nm")
print(f"shapes sub: Q/q = {square_sub*per_um:.4f}, {sheet_sub*per_um:.4f} electrons/um")
print(f"shapes on: Q/q = {square_on*per_um:.0f}, {sheet_on*per_um:.0f} electrons/um")
print(f"shapes on: charge ratio = {sheet_on/square_on:.4f}")
print(f"shapes on: (dQ/dP)/sigma = {per_edge/sigma:.4f}")
print(f"masses m_t, m_l = {m_t}, {m_l} m_e")
print(f"confinement factor on sub current = {quantum1:.3f}, {quantum2:.3f}")
print(f"sub current ratio with confinement = {current(V_sub,R2)/current(V_sub,R1)*quantum2/quantum1:.2f}")
print(f"Fermi-Dirac factor on charge (on) = {fd_ratio[0]:.3f}, {fd_ratio[1]:.3f}")
print(f"one-subband energy = {E0*1e3:.0f} meV, surface potential = {psi_quantum:.3f} V")
print(f"one-subband estimate of charge loss (on) = {quantum_loss*100:.0f} %")
print(f"end decay length = {decay[0]:.2f}, {decay[1]:.2f} nm")
print(f"end-effect factor on sub current = {end_gain[0]:.3f}, {end_gain[1]:.3f}")
print(f"shift from 1e15 cm^-3 doping, R2 = {doping_shift*1e3:.2f} mV")
print(f"oxide field at wire surface, R1 = {ox_field*10:.2f} MV/cm")
print(f"tunnelling inputs: barrier {barrier} eV, mass {m_ox} m_e")
print(f"gate tunnel current (on), R1 = {gate_current:.1e} A")
print(f"gate/drain current (on), R1 = {gate_current/current(V_on,R1):.1e}")
print("verified")
```

It prints:

```
T = 300 K, kT/q = 25.85 mV, n_i = 1.0e+10 cm^-3
kappa Si, SiO2 = 11.7, 3.9; mobility = 300 cm2/Vs
R = 10, 20 nm; t = 2 nm; L = 1000 nm
gate sub, on = 0.25, 1.2 V; drain = 0.05 V
areas = 314.2, 1256.6 nm^2
perimeters = 62.83, 125.66 nm
Q0/q = 420.1 electrons/um
eta = 2.188, 1.144
ln(8/(delta R^2)) = 18.711, 17.325
largest gate-law charge error vs solver = 1.9e-04
sub: density n_i exp(U/v) = 1.584e+14 cm^-3
sub: y = 1.184e-04, 4.734e-04
sub: Q/q = 0.0498, 0.1989 electrons/um
sub: current = 5.289, 21.149 pA
sub: area-law current = 5.290, 21.161 pA
sub: current ratio = 3.9985
on: y = 10.475, 20.144
on: Q/q = 4401, 8462 electrons/um
on: charge ratio = 1.9230
on: Q/(qP) = 7.004e+12, 6.734e+12 cm^-2
on: planar sigma/q = 6.455e+12 cm^-2
on: Q/(P sigma) at R = 500 nm = 1.0018
on: planar surface potential = 0.601 V
on: planar half-charge depth 2 eps_s v/sigma = 0.518 nm
on: drain current = 1.016, 1.955 uA
centre-surface drop, R1: sub 0.0061, on 126.2 mV
charge in outer 2 nm, R1: sub 0.360, on 0.866
exponent at R1: sub 1.9995, on 0.9243
exponent at R1, t = 100 nm, gate 20 V = 0.381
charge factor when t doubles, R1: sub 0.9998, on 0.5672
square 20x20 nm, sheet 40x10 nm: area 400 nm^2, perimeters 80, 100 nm
shapes sub: Q/q = 0.0633, 0.0633 electrons/um
shapes on: Q/q = 5398, 6688 electrons/um
shapes on: charge ratio = 1.2389
shapes on: (dQ/dP)/sigma = 0.9989
masses m_t, m_l = 0.19, 0.92 m_e
confinement factor on sub current = 0.647, 0.815
sub current ratio with confinement = 5.04
Fermi-Dirac factor on charge (on) = 0.970, 0.973
one-subband energy = 110 meV, surface potential = 0.707 V
one-subband estimate of charge loss (on) = 18 %
end decay length = 6.49, 10.81 nm
end-effect factor on sub current = 1.042, 1.073
shift from 1e15 cm^-3 doping, R2 = 0.24 mV
oxide field at wire surface, R1 = 3.25 MV/cm
tunnelling inputs: barrier 3.1 eV, mass 0.4 m_e
gate tunnel current (on), R1 = 8.0e-12 A
gate/drain current (on), R1 = 7.8e-06
verified
```
